# How wide is the stability window of SnS?

I want the range of chemical potentials over which SnS is stable, expressed through how far SnS lies below the line joining its neighbours Sn and SnS₂. I derive the general binary formula twice, first for a crystal compared with its rivals at fixed chemical potentials, then by counting atoms in a reaction.

## Conventions and model

A phase $j$ of the binary A–B has B fraction $x_j$ and energy $e_j$ per atom. Each phase has one fixed composition. The phase of interest has no index: fraction $x$, energy $e$. Its neighbours on the lower convex hull are phases 1 and 2, with $0\le x_1<x<x_2\le 1$. "Neighbours" means that the hull has one straight edge from $x_1$ to $x$ and the next from $x$ to $x_2$.

The depth $d$ is measured per atom, from the tie line of the two neighbours down to the phase:

$$d=\frac{(x_2-x)\,e_1+(x-x_1)\,e_2}{x_2-x_1}-e .$$

I write $\Delta=\mu_B-\mu_A$. The claim is that the phase is stable over a range of $\Delta$ of width

$$W=d\left[\frac{1}{x-x_1}+\frac{1}{x_2-x}\right],$$

and that the widths in $\mu_B$ and $\mu_A$ are $(1-x)W$ and $xW$.

For the tin sulfides A is Sn and B is S, so $x_1=0$, $x=1/2$ and $x_2=2/3$. Energies and chemical potentials count from elemental Sn and elemental S, whose energies per atom are therefore zero. My model contains four phases: Sn, SnS, SnS₂ and S. I assume formation energies of −0.55 eV per atom for SnS and −0.48 eV per atom for SnS₂. The numbers below belong to this model.

With $e_1=0$ the tie line at $x=1/2$ has the height $\tfrac34 e_2$, so

$$d=\tfrac34 e_2-e,$$

which is 0.19 eV per atom.

## Route 1: a lead over the rivals that closes linearly

**Stability at given chemical potentials.** Let reservoirs fix $\mu_A$ and $\mu_B$. Making phase $j$ from them costs, per atom,

$$e_j-(1-x_j)\mu_A-x_j\mu_B=\omega_j(\Delta)-\mu_A,\qquad \omega_j(\Delta)=e_j-x_j\Delta .$$

My phase is in equilibrium with the reservoirs if its own cost is zero and no other phase has a negative cost. This means

$$\mu_A=\omega(\Delta),\qquad \omega_j(\Delta)\ge\omega(\Delta)\ \text{ for all } j .$$

The first condition ties $\mu_A$ to $\Delta$. The second decides which $\Delta$ are allowed.

**The leads over the two neighbours.** I define the lead of my phase over each neighbour as

$$G_1(\Delta)=\omega_1-\omega=e_1-e+(x-x_1)\Delta,$$
$$G_2(\Delta)=\omega_2-\omega=e_2-e-(x_2-x)\Delta .$$

$G_1$ rises with $\Delta$ and $G_2$ falls. They are equal where $\omega_1=\omega_2$, that is at the slope of the neighbours' tie line,

$$\Delta_0=\frac{e_2-e_1}{x_2-x_1}.$$

Their common value there is

$$G_1(\Delta_0)=e_1+(x-x_1)\frac{e_2-e_1}{x_2-x_1}-e=d,$$

because the first two terms are the height of the tie line at $x$. So the depth is the lead my phase has at the point where its two neighbours tie with each other.

**Walking to the edges.** Upward from $\Delta_0$, the lead over phase 2 shrinks at the rate $x_2-x$ and is used up after a distance $d/(x_2-x)$. Downward, the lead over phase 1 shrinks at the rate $x-x_1$ and is used up after $d/(x-x_1)$. The edges are

$$\Delta_{\max}=\Delta_0+\frac{d}{x_2-x},\qquad \Delta_{\min}=\Delta_0-\frac{d}{x-x_1},$$

and their difference is $W$.

**The other phases.** I still have to show that no third phase cuts the range further. At $\Delta_{\max}$ we have $\omega=\omega_2$, so $\Delta_{\max}$ is the slope of the hull edge from $x$ to $x_2$. The extended line of a hull edge has no phase below it:

$$e_j\ge e+\Delta_{\max}(x_j-x).$$

For $x_j>x$ and $\Delta\le\Delta_{\max}$ this gives

$$\omega_j-\omega=e_j-e-(x_j-x)\Delta\ge(\Delta_{\max}-\Delta)(x_j-x)\ge0 .$$

The edge from $x_1$ to $x$ has slope $\Delta_{\min}$. For $x_j<x$ and $\Delta\ge\Delta_{\min}$ it gives in the same way

$$\omega_j-\omega\ge(\Delta-\Delta_{\min})(x-x_j)\ge0 .$$

The whole interval is therefore allowed.

**Separate widths.** From $\mu_A=\omega$ and $\mu_B=\mu_A+\Delta$,

$$\mu_A=e-x\Delta,\qquad \mu_B=e+(1-x)\Delta .$$

As $\Delta$ runs through its range $W$, $\mu_B$ rises by $(1-x)W$ and $\mu_A$ falls by $xW$. The two widths add up to $W$.

**The limit $d\to0$.** With the compositions of the neighbours held fixed, $W$ is proportional to $d$, so all three widths vanish together. What if $d$ is negative? In the weighted sum of the leads $\Delta$ cancels:

$$(x_2-x)G_1+(x-x_1)G_2=(x_2-x_1)\,d .$$

Both weights are positive. For $d<0$ at least one lead is thus negative at every $\Delta$, and the phase has no window.

**Numbers for SnS.** The bracket is $2+6=8$, so $W=8d$, or 1.52 eV. The neighbours tie at $\Delta_0=$ -0.72 eV. From there the window reaches down by $2d$ and up by $6d$. The composition of SnS is closer to SnS₂ than to Sn, and the lead over the closer rival closes more slowly.

| Edge | $\Delta$ (eV) | $\mu_{\mathrm{S}}$ (eV) | $\mu_{\mathrm{Sn}}$ (eV) |
|---|---|---|---|
| with Sn | -1.10 | -1.10 | 0 |
| with SnS₂ | 0.42 | -0.34 | -0.76 |

The widths in $\mu_{\mathrm{S}}$ and $\mu_{\mathrm{Sn}}$ are equal because $x=1/2$; each is 0.76 eV. At the sulfur-rich edge $\mu_{\mathrm{S}}$ is still below zero, so elemental sulfur does not form there.

## Route 2: put B in, take B out

Now I forget the leads and take a large crystal of the phase. I ask what it costs to add B atoms and what is recovered when B atoms are removed. Let $\mu_B^+$ be the lowest energy cost per added B atom, before any payment to a reservoir. Let $\mu_B^-$ be the largest energy released per B atom that is returned, with the sign chosen so that removing $\delta$ atoms changes the energy of the solid by $-\delta\mu_B^-$.

**Why these two numbers bound the window.** In equilibrium no exchange of atoms may lower $E-\mu_AN_A-\mu_BN_B$. The crystal can grow or shrink at its own composition. Both directions must cost nothing, so

$$(1-x)\mu_A+x\mu_B=e .$$

Take any exchange of $a$ atoms A and $b$ atoms B. I first let the crystal grow by $a/(1-x)$ atoms at its own composition, or shrink if $a$ is negative. This step is free and accounts for all the A atoms. What remains is an exchange of $b-xa/(1-x)$ atoms of B alone. So it suffices to test the addition and the removal of B, and the conditions are

$$\mu_B^-\le\mu_B\le\mu_B^+ .$$

The width in $\mu_B$ is $\mu_B^+-\mu_B^-$.

**Adding $\delta$ atoms of B.** The mean composition moves from $x$ towards $x_2$. Between two adjacent hull phases the lowest energy belongs to a mixture of these two, so part of the crystal turns into phase 2. Let $c$ atoms of the crystal be consumed and $p_2=c+\delta$ atoms of phase 2 be formed. The A atoms are conserved:

$$(p_2-\delta)(1-x)=p_2(1-x_2)\quad\Rightarrow\quad p_2=\delta\,\frac{1-x}{x_2-x}.$$

The energy balance is $\delta\mu_B^+=p_2e_2-c\,e$.

**Removing $\delta$ atoms of B.** Now part of the crystal turns into phase 1. Let $c'$ atoms be consumed and $p_1=c'-\delta$ atoms of phase 1 be formed. Conservation of A gives

$$(p_1+\delta)(1-x)=p_1(1-x_1)\quad\Rightarrow\quad p_1=\delta\,\frac{1-x}{x-x_1}.$$

The energy balance is $-\delta\mu_B^-=p_1e_1-c'e$.

**Doing both.** I add the two balances. The $\delta$ atoms put into one part of the crystal are those taken from another, so nothing is exchanged with the outside. The consumed amount is $c+c'=p_1+p_2$, and

$$\delta(\mu_B^+-\mu_B^-)=p_1e_1+p_2e_2-(p_1+p_2)\,e .$$

The products stand in the ratio $p_1:p_2=(x_2-x):(x-x_1)$. This is the lever rule for a mixture of mean composition $x$, whose energy per atom lies on the tie line. It exceeds $e$ by $d$. The right-hand side is therefore $(p_1+p_2)d$, and

$$\mu_B^+-\mu_B^-=\frac{p_1+p_2}{\delta}\,d=(1-x)\,d\left[\frac{1}{x-x_1}+\frac{1}{x_2-x}\right].$$

The width in $\mu_B$ comes out first here. It is the energy of splitting the phase into its neighbours, counted per B atom transferred.

**The remaining widths.** Along $(1-x)\mu_A+x\mu_B=e$ a rise of $\mu_B$ by some amount lowers $\mu_A$ by $x/(1-x)$ times that amount. The width in $\mu_A$ is therefore

$$x\,d\left[\frac{1}{x-x_1}+\frac{1}{x_2-x}\right].$$

The two potentials move in opposite directions, so the width in $\mu_B-\mu_A$ is the sum of the two widths. The prefactors $1-x$ and $x$ add up to 1, and the sum is $W$. All three widths are proportional to $d$ at fixed neighbours and vanish with it.

**The same steps for SnS.** The two operations are ordinary reactions:

$$\mathrm{SnS}+\mathrm{S}\rightarrow\mathrm{SnS_2},\qquad \mathrm{SnS}\rightarrow\mathrm{Sn}+\mathrm{S}.$$

In the first the S atom comes from the reservoir, in the second it goes back. Per S atom this gives $\mu_{\mathrm{S}}^+=3e_2-2e$ and $\mu_{\mathrm{S}}^-=2e$, the two entries for $\mu_{\mathrm{S}}$ in the table. Together the reactions make

$$2\,\mathrm{SnS}\rightarrow\mathrm{Sn}+\mathrm{SnS_2}.$$

Four atoms take part, so the reaction energy is $4d$, or 0.76 eV. This is the width in $\mu_{\mathrm{S}}$ found by Route 1.

## What the window means for defects

The formation energy of a neutral defect is

$$E_f=E_D-E_0-\sum_i n_i\mu_i ,$$

where $E_D$ and $E_0$ are the energies of the crystal with and without the defect, and $n_i$ is the number of atoms of element $i$ added to make it. Across the window:

- A sulfur vacancy has $n_{\mathrm{S}}=-1$. Its $E_f$ rises by $(1-x)W$ from the Sn edge to the SnS₂ edge.
- A tin vacancy has $n_{\mathrm{Sn}}=-1$. Its $E_f$ falls by $xW$ over the same path.
- A sulfur atom on a tin site has $n_{\mathrm{S}}=1$ and $n_{\mathrm{Sn}}=-1$. Its $E_f$ falls by the full $W$, here 1.52 eV.

An error in $e$ at fixed neighbours passes into these ranges with a factor. If the energy of SnS is too low by $\eta$ per atom, $d$ is too large by $\eta$, $W$ by $8\eta$, and the range for either vacancy by $4\eta$.

## What each route assumes

**Both routes.** Every phase has a fixed composition and a fixed energy per atom, and the phase has reached equilibrium with its surroundings. If $e_j$ is read as the Gibbs energy per atom at one temperature and pressure, no step changes. Both routes also need the correct neighbours.

I test this last premise by adding a hypothetical phase of composition Sn₂S₃ to the model, with $x_3=3/5$ and an assumed formation energy of −0.52 eV per atom. It lies below the line from SnS to SnS₂ and replaces SnS₂ as the upper neighbour of SnS. The depth below the new tie line is $\tfrac56e_3-e$, or 0.117 eV per atom, and the bracket becomes $2+10=12$. The window shrinks to 1.40 eV. The depth fell, the bracket grew, and the product is smaller than before.

If $e_3$ were as low as $\tfrac65e$, which is -0.66 eV per atom, SnS would lie on the line from Sn to the new phase. Its window would then be a single point, although its depth below the line from Sn to SnS₂ would be unchanged. The $d$ that controls the window is the depth below the current neighbours.

**Route 1.** I assume reservoirs that fix $\mu_A$ and $\mu_B$, and I compare one uniform phase with another. The tie line enters as a geometric construction. The energy of a two-phase mixture is never used. The hull enters through one property: no phase lies below the extended line of a hull edge.

**Route 2.** I assume that the energy of a mixture is the sum of the energies of its parts, so interfaces contribute nothing. The crystal must be large enough to supply all the atoms consumed. Atoms are conserved in each step, and the lowest-energy mixture between adjacent hull phases consists of those two phases. The division by $1-x$ is allowed because $x<x_2\le1$.